# Correlated Sampling for the Slope of the H2+ Energy

## Problem

The electron of H2+ moves in the field of two clamped protons A and B, at $z=R/2$ and $z=-R/2$. In Gaussian units

$$H=-\frac{\hbar^2}{2m}\nabla^2-\frac{e^2}{r_A}-\frac{e^2}{r_B}+\frac{e^2}{R}.$$

For a real, nodeless trial function $\psi_R$, let $\rho_R=\psi_R^2/\int\psi_R^2\,d^3r$ and $E_L=H\psi_R/\psi_R$. Averages over $\rho_R$ are written $\langle\cdot\rangle$. The variational energy is $E(R)=\langle E_L\rangle$, and $\sigma^2=\langle(E_L-E)^2\rangle$. Its slope $E'=dE/dR$ is estimated from Monte Carlo energies $\hat E_\pm$ at $R\pm h$:

$$D=\frac{\hat E_+-\hat E_-}{2h}.$$

All sampled points are statistically independent of one another.

(a) Find the variance of $D$ when $\hat E_+$ and $\hat E_-$ come from two independent runs of $N$ points each.

(b) Find it for large $N$ when both energies come from one set of $N$ points drawn from $\rho_R$ and reweighted. What happens as $h\to0$, and under what condition?

(c) Take $\psi_R=e^{-\kappa r_A}+e^{-\kappa r_B}$. For which $\kappa$ does the condition hold? Find the leading dependence on $h$ when it holds and when it does not.

(d) Find the best $h$ for independent runs, and compare the attainable errors of the two methods.

(e) Test the results at $R=2$ bohr.

## Solution

### (a) Independent runs

Each energy is a mean of $N$ independent values of $E_L$, so its variance is $\sigma_\pm^2/N$, where $\sigma_\pm^2$ is the variance of $E_L$ at $R\pm h$. The covariance of the two runs is zero, so their variances add in the difference. Division by $2h$ divides the variance by $4h^2$:

$$\operatorname{Var}D=\frac{\sigma_+^2+\sigma_-^2}{4Nh^2}\;\longrightarrow\;\frac{\sigma^2}{2Nh^2}\qquad(h\to0).$$

The noise of the energies stays the same while their difference shrinks in proportion to $h$. This gives the inverse-square growth.

### (b) One set of points

With weights $w_\pm=\psi_{R\pm h}^2/\psi_R^2$, the energies are

$$\hat E_\pm=\frac{\sum_i w_\pm(\mathbf r_i)E_{L\pm}(\mathbf r_i)}{\sum_i w_\pm(\mathbf r_i)}.$$

Subtract the true value $E_\pm=E(R\pm h)$:

$$\hat E_\pm-E_\pm=\frac{N^{-1}\sum_i w_\pm(E_{L\pm}-E_\pm)}{N^{-1}\sum_i w_\pm}.$$

The numerator has mean zero and size $N^{-1/2}$. To leading order the denominator may therefore be replaced by its mean, $\langle w_\pm\rangle=\int\psi_{R\pm h}^2\,d^3r/\int\psi_R^2\,d^3r$. Since $w_\pm/\langle w_\pm\rangle=\rho_\pm/\rho_R$, where $\rho_\pm=\rho_{R\pm h}$, the error of $D$ is the mean over the points of

$$g_h=\frac{\rho_+(E_{L+}-E_+)-\rho_-(E_{L-}-E_-)}{2h\,\rho_R}.$$

This function has zero mean under $\rho_R$, so

$$N\operatorname{Var}D\to V(h)=\langle g_h^2\rangle\qquad(N\to\infty).$$

The weights must have a finite second moment; for exponential tails this holds for small enough $h$.

The numerator of $g_h$ is a difference of one function of $R$, namely $\rho_R(E_L-E)$. Dividing its derivative by $\rho_R$ gives the limit

$$g_0=\partial_RE_L-E'+(E_L-E)\,\partial_R\ln\rho_R,\qquad V_0=\langle g_0^2\rangle .$$

Here $\partial_R$ acts at a fixed electron position and includes any dependence of $\kappa$ on $R$. If $g_0$ is square integrable, $V(h)$ tends to the constant $V_0$. Independence of displacement is thus a small-$h$ statement, and it carries a condition.

The same algebra gives an estimator that needs no displacement. Differentiating $E=\int\rho_RE_L\,d^3r$ and using $\partial_R\ln\rho_R=\partial_R\ln\psi_R^2-\langle\partial_R\ln\psi_R^2\rangle$,

$$E'=\left\langle\partial_RE_L+(E_L-E)\,\partial_R\ln\psi_R^2\right\rangle .$$

The gain comes from covariance. If $s_\pm$ are the standard deviations of $\hat E_\pm$ and $c$ is their correlation coefficient,

$$\operatorname{Var}(\hat E_+-\hat E_-)=(s_+-s_-)^2+2s_+s_-(1-c).$$

The left side is $4h^2V(h)/N$ and $s_\pm^2\to\sigma^2/N$. Both terms on the right are non-negative, so for small $h$, to leading order, $1-c$ is at most $2h^2V_0/\sigma^2$. The noise common to both energies cancels.

### (c) The condition at the protons

Write $a=e^{-\kappa r_A}$ and $b=e^{-\kappa r_B}$. From $\nabla^2e^{-\kappa r}=(\kappa^2-2\kappa/r)e^{-\kappa r}$ and $\hbar^2/m=e^2a_0$, where $a_0$ is the Bohr radius,

$$E_L=-\frac{e^2a_0\kappa^2}{2}+\frac{e^2}{r_A}\left(\frac{\kappa a_0\,a}{a+b}-1\right)+\frac{e^2}{r_B}\left(\frac{\kappa a_0\,b}{a+b}-1\right)+\frac{e^2}{R}.$$

At proton A, $b/a\to q=e^{-\kappa R}$. Hence, with $r=r_A$,

$$E_L\simeq-\frac{C}{r},\qquad C=e^2\left(1-\frac{\kappa a_0}{1+q}\right).$$

Proton B behaves in the same way by symmetry. If $C\ne0$, moving the proton at a fixed electron position gives $\partial_RE_L\sim1/r^2$. Its square, integrated with $r^2dr$, diverges at $r=0$, so $V_0$ is infinite. The remedy is $C=0$, the electron-nucleus cusp condition:

$$\kappa a_0=1+e^{-\kappa R}.$$

To solve it, set $x=R/a_0$ and $y=x(\kappa a_0-1)$. Then $\kappa R=x+y$, and the condition becomes $y=xe^{-x-y}$, or $ye^y=xe^{-x}$. With the Lambert function $W$, defined by $We^W=u$,

$$\kappa a_0=1+\frac{W(xe^{-x})}{x}.$$

For a finite $V_0$ the cusp at $R$ alone suffices: with $C=0$ there, the $1/r^2$ term of $\partial_RE_L$ vanishes, and the change of $C$ with $R$ adds only a $1/r$ term, whose square is integrable. From here on the exponent is made to follow $R$, so that the cusp holds at $R+h$ and $R-h$ too and both local energies stay bounded; the correction in $h$ derived next assumes this.

**With the cusp.** Let $\theta$ be the angle at A measured from the direction towards B. Near A, $r_B=R-r\cos\theta+O(r^2)$, so $b/a\simeq q[1+\kappa r(1+\cos\theta)]$ and

$$\frac{a}{a+b}\simeq\frac{1}{1+q}-\frac{q\kappa r(1+\cos\theta)}{(1+q)^2}.$$

Multiply by $\kappa a_0=1+q$, subtract 1 and divide by $r$. Since $\kappa/(1+q)=1/a_0$, the second term of $E_L$ tends to $-q(e^2/a_0)(1+\cos\theta)$. The local energy is bounded, but its value at the proton depends on the direction of approach. Its displacement derivative behaves as $1/r$, whose square is integrable with $r^2dr$. Thus $V_0$ is finite.

The direction dependence also fixes the first correction in $h$. At $R+h$ and $R-h$, proton A lies at two points a distance $h$ apart. Let $\Delta$ be the difference of the two $\cos\theta$ fields centred there, and let $f=\partial_z\cos\theta$, with $z$ along the axis. The sign of the axis direction does not affect squares. Then $\Delta$ is, up to sign, the integral of the shifted function $f_t(\mathbf r)=f(\mathbf r+t\hat{\mathbf z})$ over $-h/2<t<h/2$. At each point,

$$h\int f_t^2\,dt-\left(\int f_t\,dt\right)^2=\frac12\iint(f_t-f_{t'})^2\,dt\,dt'.$$

We integrate this over space. In the first term the shift may be dropped: on a large sphere the boundary term linear in $t$ is odd and cancels, and the rest vanishes as the sphere grows. The left side becomes $\int(h^2f^2-\Delta^2)\,d^3r$, the amount by which the finite difference falls short of the derivative.

For the right side, note that $\cos\theta=\partial_zr$, so $f=\partial_z^2r$. Because $\nabla^2r=2/r$ and $1/r$ has Fourier transform $4\pi/k^2$, $r$ has the transform $-8\pi/k^4$. The transform of $f$ is then $8\pi\mu^2/k^2$, with $\mu=k_z/k$. For a relative shift $\tau>0$, Parseval's relation gives

$$\begin{aligned}
\frac12\int(f_\tau-f)^2d^3r
&=\int\frac{d^3k}{(2\pi)^3}\frac{64\pi^2\mu^4}{k^4}(1-\cos k\mu\tau)\\
&=16\int_{-1}^{1}\mu^4d\mu\int_0^\infty\frac{1-\cos k\mu\tau}{k^2}\,dk\\
&=8\pi\tau\int_{-1}^{1}|\mu|^5d\mu=\frac{8\pi\tau}{3}.
\end{aligned}$$

The inner integral is $\pi|\mu|\tau/2$. Since $\iint|t-t'|\,dt\,dt'=h^3/3$, the shortfall is $8\pi h^3/9$.

In $V(h)$ it is multiplied by $\rho_R(A)q^2(e^2/a_0)^2$, divided by $4h^2$, and counted for two protons:

$$V(h)\simeq V_0-\frac{4\pi}{9}\rho_R(A)\,q^2\left(\frac{e^2}{a_0}\right)^2h .$$

Less singular terms enter, by power counting, at order $h^2$ up to a logarithm. The variance therefore reaches its plateau linearly in $h$.

**Without the cusp.** Now keep $\kappa$ fixed with $C\ne0$. Near A the dominant part of $g_h$ is, up to sign, $Cu/(2h)$ with

$$u=\frac1{|\mathbf r-\mathbf a|}-\frac1{|\mathbf r-\mathbf b|},\qquad|\mathbf a-\mathbf b|=h,$$

where $\mathbf a$ and $\mathbf b$ are the two positions of proton A. Let $P=|\mathbf r-\mathbf a|-|\mathbf r-\mathbf b|$, so that $\nabla^2P=2u$. Integrating by parts twice, with surface terms that vanish at infinity, and using $\nabla^2(1/r)=-4\pi\delta(\mathbf r)$,

$$\int u^2d^3r=\frac12\int P\,\nabla^2u\,d^3r=-2\pi[P(\mathbf a)-P(\mathbf b)]=4\pi h,$$

because $P(\mathbf a)=-h$ and $P(\mathbf b)=h$. Multiplication by $\rho_R(A)C^2/(4h^2)$ and by two protons gives

$$V(h)\simeq\frac{2\pi\rho_R(A)C^2}{h}\qquad(h\to0).$$

Correlation still removes one power of $1/h$ compared with independent runs, but the variance is no longer independent of displacement. Error bars also become unreliable: close to a displaced proton $g_h\sim1/r$, so $\langle g_h^4\rangle$ contains $\int r^{-4}r^2dr$ and diverges. The variance estimated from the sample then itself has infinite variance. The cusp removes this only at finite $h$: near a proton $g_h$ is then bounded, of order $1/h$ within a distance $h$ and falling as $1/r$ beyond, so $\langle g_h^4\rangle$ grows as $1/h$, and the limit $g_0\sim1/r$ again has an infinite fourth moment.

### (d) Choice of displacement

Taylor expansion of $E(R\pm h)$ gives

$$\frac{E(R+h)-E(R-h)}{2h}=E'+\frac{h^2}{6}E'''+O(h^4).$$

For independent runs, the leading mean-square error is variance plus squared bias:

$$M(h)=\frac{\sigma^2}{2Nh^2}+\frac{h^4E'''^2}{36}.$$

Setting $dM/dh=-\sigma^2/(Nh^3)+h^3E'''^2/9$ to zero yields

$$h_{\rm opt}^6=\frac{9\sigma^2}{NE'''^2}.$$

Now insert $\sigma^2/N=h_{\rm opt}^6E'''^2/9$ into $M$. The variance is $h_{\rm opt}^4E'''^2/18$, twice the squared bias, and the root-mean-square error is

$$\sqrt{M}=\frac{|E'''|h_{\rm opt}^2}{\sqrt{12}}\propto N^{-1/3}.$$

With correlated points and the cusp, $h$ can be made small enough for the finite-difference bias to be negligible, while $V(h)$ only creeps up to its plateau $V_0$. One bias survives $h\to0$, because each $\hat E_\pm$ is a ratio. Keeping the first fluctuation of the denominator gives $\hat E_\pm$ a mean error $-N^{-1}\langle(\rho_\pm/\rho_R)^2(E_{L\pm}-E_\pm)\rangle\simeq\mp hN^{-1}\langle(E_L-E)\,\partial_R\ln\rho_R\rangle$, so $D$ is biased by $-\langle(E_L-E)\,\partial_R\ln\rho_R\rangle/N$. This falls as $1/N$, faster than the statistical error, which for large $N$ is therefore the whole error, $\sqrt{V_0/N}$. The costs per point differ: two independent runs use $2N$ points, while the correlated run uses $N$ points but evaluates the trial function at three separations and the local energy at two.

### (e) Numbers for H2+ at 2 bohr

The cusp condition gives $\kappa=1.10886$ bohr$^{-1}$ and $q=0.10886$. The energy is $-0.5768$ hartree and its slope is $-0.01504$ hartree/bohr, or $-0.773$ eV/Å. These belong to the two-centre trial function, which leaves out polarization of the atomic functions and whose exponent is set by the cusp instead of by energy minimization. The negative slope means that this model energy still falls as the protons move apart. The limiting estimator of part (b), evaluated by quadrature, reproduces the slope of the closed energy formula.

The two variances that matter are $\sigma^2=0.02631$ hartree$^2$ and $V_0=0.02541$ (hartree/bohr)$^2$. At $h=0.01$ bohr the independent-run law predicts

$$N\operatorname{Var}D\simeq\frac{0.02631}{2(0.01)^2}\simeq132\ \text{(hartree/bohr)}^2,$$

about 5200 times the correlated value. The numerical check draws points from $\psi_R^2$ by rejection, so there is no autocorrelation. It measures the variance over 600 replicas of 1000 points. The table gives $N\operatorname{Var}D$ in (hartree/bohr)$^2$; "law" is the formula of part (a) or (b) evaluated by quadrature.

| $h$ (bohr) | independent: sampled | law | correlated: sampled | law |
|---|---|---|---|---|
| 0.1 | 1.356 | 1.322 | 0.0235 | 0.0252 |
| 0.03 | 15.56 | 14.62 | 0.0260 | 0.0253 |
| 0.01 | 138.5 | 131.6 | 0.0253 | 0.0254 |
| 0.001 | 13364 | 13156 | 0.0286 | 0.0254 |

A hundredfold reduction of $h$ multiplies the independent variance by about $10^4$, while the correlated law changes by about 1%. For nearly Gaussian replica values, a variance from 600 replicas has a relative standard error of $\sqrt{2/599}\simeq6\%$. The last correlated entry lies 12% above its law, about two standard errors. Sampling at this precision cannot resolve the small slope of the plateau, but quadrature can: the linear coefficient is 0.002892 hartree$^2$/bohr$^3$ numerically and 0.002888 from the formula.

The correlation coefficient behaves as required. At $h=0.01$ bohr the bound of part (b) is $2(0.01)^2(0.02541/0.02631)\simeq1.9\times10^{-4}$, and the sampled $1-c$ is $1.3\times10^{-4}$.

With $\kappa$ fixed at 1 bohr$^{-1}$ the cusp is violated, with $C=0.1192$ hartree bohr. The correlated $N\operatorname{Var}D$ from quadrature is then 1.22, 11.6 and 115.6 (hartree/bohr)$^2$ at $h=0.01$, 0.001 and 0.0001 bohr. At the smallest $h$, the product $hN\operatorname{Var}D$ is 0.01156 hartree$^2$/bohr, against the predicted limit 0.01155.

Finally, take $N=10^6$ points per run and $E'''=-0.2626$ hartree/bohr$^3$. For independent runs

$$h_{\rm opt}=\left[\frac{9(0.02631)}{10^6(0.2626)^2}\right]^{1/6}\simeq0.123\ \text{bohr},$$

with error $0.2626(0.1228)^2/\sqrt{12}\simeq1.14\times10^{-3}$ hartree/bohr, or 8% of the magnitude of the slope. Direct minimization of the mean-square error, without truncating the bias, gives 0.1225 bohr and $1.15\times10^{-3}$ hartree/bohr. The correlated standard error is $\sqrt{0.02541/10^6}\simeq1.6\times10^{-4}$ hartree/bohr, or 1% of the slope. At $h=0.001$ bohr its finite-difference bias $h^2E'''/6$ is $-4\times10^{-8}$ hartree/bohr, and the ratio bias of part (d) is about $-9\times10^{-8}$ hartree/bohr at this $N$. Both are negligible beside it.

The ratio of the two errors is about 7.2. Because the independent error falls as $N^{-1/3}$, matching the correlated result would take about $7.2^3\simeq370$ times as many points in each independent run.

## Values computed for the example and the checks

```
R = 2.0 bohr; zeta = 1.10886 1/bohr; q = 0.10886
variational energy E = -0.576831 hartree
slope dE/dR, closed form = -0.015040 hartree/bohr
slope dE/dR, limiting estimator = -0.015040 hartree/bohr
slope dE/dR = -0.7734 eV/angstrom
third derivative of E = -0.26257 hartree/bohr^3
variance of E_L = 0.026312 hartree^2
density at a proton = 0.17453 1/bohr^3
limiting correlated variance V0 = 0.025412 (hartree/bohr)^2
linear coefficient, formula = 0.002888 hartree^2/bohr^3
linear coefficient, quadrature = 0.002892 hartree^2/bohr^3
Monte Carlo: 600 replicas of N = 1000 points
N Var D below in (hartree/bohr)^2; MC = replicas, law = quadrature
h = 0.100 bohr: independent MC 1.3558, law 1.3223
   correlated MC 0.02354, law 0.02518; ratio of laws 52.52
   1 - correlation of E+ and E- = 1.283e-02
   pooled correlated slope = -0.01536 hartree/bohr
h = 0.030 bohr: independent MC 15.556, law 14.624
   correlated MC 0.02603, law 0.02533; ratio of laws 577.4
   1 - correlation of E+ and E- = 1.079e-03
   pooled correlated slope = -0.01508 hartree/bohr
h = 0.010 bohr: independent MC 138.49, law 131.57
   correlated MC 0.02525, law 0.02538; ratio of laws 5183
   1 - correlation of E+ and E- = 1.276e-04
   pooled correlated slope = -0.01484 hartree/bohr
h = 0.001 bohr: independent MC 13364, law 13156
   correlated MC 0.02857, law 0.02541; ratio of laws 5.178e+05
   1 - correlation of E+ and E- = 1.264e-06
   pooled correlated slope = -0.01525 hartree/bohr
no cusp (zeta = 1 1/bohr): C = 0.11920 hartree bohr
   h = 0.1000 bohr: N Var D = 0.16473 (hartree/bohr)^2
   h = 0.0100 bohr: N Var D = 1.2185 (hartree/bohr)^2
   h = 0.0010 bohr: N Var D = 11.625 (hartree/bohr)^2
   h = 0.0001 bohr: N Var D = 115.55 (hartree/bohr)^2
   limit of h N Var D, formula = 0.011545 hartree^2/bohr
   h N Var D at h = 0.0001 bohr = 0.011555 hartree^2/bohr
points per run for the error comparison = 1000000
best h, independent runs, formula = 0.1228 bohr
best h, independent runs, minimized = 0.1225 bohr
rms error there, formula = 1.144e-03 hartree/bohr
rms error there, minimized = 1.148e-03 hartree/bohr
correlated standard error = 1.594e-04 hartree/bohr
correlated bias at h = 0.001 bohr = -4.38e-08 hartree/bohr
```
